# Equilibrium population of the L valleys in GaAs

**Question.** A thick, uniform layer of n-type GaAs is in thermal equilibrium at 300 K, with no applied field. The lowest conduction-band minimum is at Γ. The L minima lie $\Delta=0.29$ eV higher. The density-of-states masses are $m_\Gamma=0.063$ and $m_L=0.56$, in units of the free-electron mass $m_0$. Take $k_BT=0.025852$ eV at 300 K, shortened to 0.02585 eV where four figures suffice. The quantity of interest is $r=n_L/n_\Gamma$, where $n_L$ is the electron density in all the L valleys together and $n_\Gamma$ is the density in the Γ valley.

Parts (a) to (d) treat the valleys as parabolic and the electrons as non-degenerate. The later parts examine these assumptions and the use of the result in a real channel.

## Part (a): one valley

**Find the electron density in a single ellipsoidal valley with longitudinal mass $m_l$, transverse mass $m_t$ and minimum energy $E_{\min}$, when the Fermi level is $E_F$.**

**Answer.** Measure the wavevector $\mathbf k$ from the valley minimum, along the principal axes of the ellipsoid:

$$E=E_{\min}+\frac{\hbar^2}{2}\left(\frac{k_1^2}{m_l}+\frac{k_2^2+k_3^2}{m_t}\right).$$

If $E_{\min}-E_F$ is several $k_BT$, the Fermi-Dirac occupation reduces to $e^{-(E-E_F)/k_BT}$. Per unit volume there are $2\,d^3k/(2\pi)^3$ states in $d^3k$, the 2 being for spin. Hence

$$n=\frac{2}{(2\pi)^3}\,e^{-(E_{\min}-E_F)/k_BT}\int d^3k\;\exp\left[-\frac{\hbar^2}{2k_BT}\left(\frac{k_1^2}{m_l}+\frac{k_2^2+k_3^2}{m_t}\right)\right].$$

The occupation falls off within a small part of the Brillouin zone, so the limits may be taken to infinity. The integral is then a product of three Gaussians, each of the form

$$\int_{-\infty}^{\infty}e^{-\hbar^2k^2/(2mk_BT)}\,dk=\frac{(2\pi mk_BT)^{1/2}}{\hbar}.$$

Their product is $(2\pi k_BT)^{3/2}(m_lm_t^2)^{1/2}/\hbar^3$. Define the one-valley density-of-states mass by $m_d=(m_lm_t^2)^{1/3}$, so that $(m_lm_t^2)^{1/2}=m_d^{3/2}$. Since $(2\pi)^3=(4\pi^2)^{3/2}$, the prefactor becomes

$$N=2\left(\frac{2\pi m_dk_BT}{4\pi^2\hbar^2}\right)^{3/2}=2\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2},$$

and

$$n=N\,e^{-(E_{\min}-E_F)/k_BT}.$$

$N$ is the effective density of states of the valley. The direction of the long axis has dropped out, because rotating the ellipsoid does not change the volume integral. A heavier mass means more states within a few $k_BT$ of the minimum, and so a larger $N$.

## Part (b): what the mass 0.56 stands for

**The Brillouin zone of GaAs has eight L points, $(\pi/a)(\pm1,\pm1,\pm1)$, where $a$ is the cubic lattice constant. How many complete L valleys are there? Rough masses for one L valley are $m_l=1.9$ and $m_t=0.075$. Does the given $m_L=0.56$ describe one valley or all of them?**

**Answer.** Two wavevectors that differ by a reciprocal lattice vector label the same state. For the face-centred cubic lattice these vectors are $(2\pi/a)(h,k,l)$, with the three integers all even or all odd.

Opposite L points differ by $(2\pi/a)(1,1,1)$, up to signs. The integers are all odd, so the two points are equivalent. L points that differ in one sign are separated by a vector of type $(2\pi/a)(1,0,0)$, and those that differ in two signs by one of type $(2\pi/a)(1,1,0)$. Both types mix even and odd integers, so these points are distinct. The eight points therefore form four pairs. Each point lies on the zone boundary with half an ellipsoid inside the zone, and each pair supplies one whole valley. There are four complete valleys.

For one valley the rough masses give

$$m_d=(1.9\times0.075^2)^{1/3}=0.220.$$

Four equal valleys have a total effective density of states $4N$. Since $N\propto m_d^{3/2}$, a single mass that represents all four must satisfy

$$m_L^{3/2}=4\,m_d^{3/2},\qquad m_L=4^{2/3}m_d=2.520\times0.2203=0.555.$$

This agrees with 0.56 to within the accuracy of the masses. The given value is thus the combined mass of all four valleys, and no further factor of 4 may be applied.

## Part (c): the population ratio

**Derive $r$ and evaluate it at 300 K. Express the mass factor as an equivalent energy.**

**Answer.** Electrons can scatter between the valleys. In equilibrium, moving an electron from one valley to another at fixed temperature and volume must leave the free energy unchanged to first order, so both kinds of valley share one Fermi level. Put the zero of energy at the Γ minimum. Part (a) then gives

$$n_\Gamma=2\left(\frac{m_\Gamma k_BT}{2\pi\hbar^2}\right)^{3/2}e^{E_F/k_BT},\qquad
n_L=2\left(\frac{m_L k_BT}{2\pi\hbar^2}\right)^{3/2}e^{(E_F-\Delta)/k_BT}.$$

On division the common prefactor and the factor $e^{E_F/k_BT}$ cancel:

$$r=\left(\frac{m_L}{m_\Gamma}\right)^{3/2}e^{-\Delta/k_BT}.$$

Within the non-degenerate approximation the ratio does not depend on the doping. The two factors are

$$\left(\frac{0.56}{0.063}\right)^{3/2}=8.889^{3/2}=26.50,$$

$$e^{-0.29/0.025852}=e^{-11.218}=1.343\times10^{-5}.$$

Therefore

$$r=26.50\times1.343\times10^{-5}=3.56\times10^{-4},$$

or $4\times10^{-4}$ to one figure. There is one L electron for about 2800 Γ electrons. The fraction of all electrons that are in L, $r/(1+r)$, is practically the same number because $r\ll1$.

The mass factor can be moved into the exponent:

$$r=\exp\left[-\frac{\Delta-\Delta_0}{k_BT}\right],\qquad \Delta_0=\tfrac32k_BT\ln\frac{m_L}{m_\Gamma}.$$

At 300 K, $\Delta_0=1.5\times0.02585\times\ln 8.889=0.085$ eV. The greater number of L states offsets 0.085 eV of the 0.29 eV separation. If the separation were equal to $\Delta_0$, with the masses unchanged, the two populations would be equal. If it were zero, the ratio would be 26.5.

The formula can be compared with a direct sum of Boltzmann occupations over a grid of $\mathbf k$ points, using the Γ valley and four ellipsoids along their own $\langle111\rangle$ axes. With the rough masses of part (b), the sum gives $3.5132\times10^{-4}$ and the formula gives the same value to all the digits shown. It differs slightly from $3.56\times10^{-4}$ because the combined mass is 0.555 instead of 0.56.

## Part (d): three faulty answers

**Three candidates obtain $1.4\times10^{-3}$, $1.3\times10^{-5}$ and $1.2\times10^{-4}$. Identify the error in each.**

**Answer.** The first value is $4\times3.56\times10^{-4}$. The candidate multiplied by the number of L valleys, although $m_L=0.56$ already contains it.

The second value is the Boltzmann factor alone. It compares the occupation of one state at the L minimum with that of one state at the Γ minimum. It does not compare populations, which also depend on the number of states.

The third value is $8.889\times1.343\times10^{-5}$. The mass ratio was used to the first power. Each of the three directions in $\mathbf k$ space contributes a factor $m^{1/2}$, so the power must be $3/2$.

## Part (e): degeneracy

**The layer contains $10^{17}$ electrons per cm³, and the effective density of states at Γ is $N_\Gamma=3.97\times10^{17}$ cm⁻³. Find the leading correction to $r$ from Fermi-Dirac statistics.**

**Answer.** Let $z=e^{E_F/k_BT}$, with energy still measured from the Γ minimum, and let $x=E/k_BT$. For $z<1$ the occupation can be expanded:

$$\frac{1}{z^{-1}e^{x}+1}=ze^{-x}-z^2e^{-2x}+\dots$$

The first term gives $N_\Gamma z$, as before. In the second, the exponent is doubled, which is equivalent to halving the temperature in the Gaussian integrals. Each of the three integrals shrinks by $2^{-1/2}$, so the term gives $-N_\Gamma z^2/2^{3/2}$. With $u=n_\Gamma/N_\Gamma$,

$$u=z-\frac{z^2}{\sqrt8}+\dots$$

To first order in the density this inverts to

$$\frac zu=1+\frac{u}{\sqrt8}+\dots$$

The L valleys lie so far above the Fermi level that they remain non-degenerate. Their density is $N_Lz\,e^{-\Delta/k_BT}$, where $N_L$ is their total effective density of states. The corrected ratio is

$$r_{FD}=\frac{N_L}{N_\Gamma}\,e^{-\Delta/k_BT}\,\frac zu=r\left(1+\frac{u}{\sqrt8}+\dots\right).$$

Almost all the electrons are at Γ, so $u=1/3.97=0.252$ and $u/\sqrt8=0.089$. The correction is about 9%. To the same order it may be written as $e^{u/\sqrt8}=1.093$. Numerical integration of the full Fermi-Dirac occupation also gives a factor of 1.093, and $r_{FD}=3.9\times10^{-4}$. The density in L is then about $3.9\times10^{13}$ cm⁻³. These values are for non-interacting electrons. Exchange among the Γ electrons is also first order in the density and acts in the opposite direction. With a relative permittivity of 12.9 it lowers the Fermi level by roughly 1 to 1.6 meV at this density, depending on screening, which reduces $r$ by about 4 to 6%. In a real layer the net density correction is therefore smaller than 9%.

The sign has a simple origin. The Pauli principle limits the occupation of the low Γ states, so a given density requires a higher Fermi level than Boltzmann statistics would predict. The L occupation rises with that Fermi level. Here $E_F$ is 0.033 eV below the Γ minimum, or $1.3\,k_BT$. This is not "several $k_BT$", which is why the correction is visible. Once $E_F$ enters the Γ band, $z>1$ and the series for the occupation no longer converges for the states below $E_F$. The derivation given here does not cover that case, for which the full Fermi-Dirac occupation can be integrated numerically.

## Part (f): separation and temperature

**How does $r$ change if $\Delta$ is wrong by 0.02 eV? Find the relative slope $d\ln r/dT$ at fixed $\Delta$, and evaluate $r$ at 400 K. Then allow for a rough drift of $\Delta$ by $-0.06$ meV/K.**

**Answer.** An increase $\delta$ in the separation multiplies $r$ by $e^{-\delta/k_BT}$. For $\delta=0.02$ eV, $e^{0.02/0.02585}=2.17$. Thus $r$ is $1.6\times10^{-4}$ for a separation of 0.31 eV and $7.7\times10^{-4}$ for 0.27 eV. An error of 7% in $\Delta$ changes the answer by a factor of two, because $\Delta$ is about eleven times $k_BT$. With that uncertainty, even the first figure of $r$ is not secure.

For the temperature dependence, take the logarithm:

$$\ln r=\tfrac32\ln\frac{m_L}{m_\Gamma}-\frac{\Delta}{k_BT}.$$

With masses and separation fixed, differentiation gives

$$\frac{d\ln r}{dT}=\frac{\Delta}{k_BT^2}=\frac{11.218}{300\ \text K}=3.74\%\text{ per K}.$$

At 400 K the exponent is $11.218\times300/400=8.413$, so

$$r=26.50\,e^{-8.413}=5.9\times10^{-3}.$$

This is about 17 times the value at 300 K. Continuing the 300 K slope over 100 K would give a factor $e^{3.74}=42$, which is too large because the slope falls as $1/T^2$.

The drift reduces the separation by 0.006 eV, to 0.284 eV. Since $k_BT=0.0345$ eV at 400 K, $r$ gains a further factor $e^{0.006/0.0345}=1.19$ and becomes $7.0\times10^{-3}$. The drift matters much less than the direct effect of temperature.

## Part (g): band shape and the X valleys

**Real valleys are better described by $E(1+\alpha E)=\hbar^2k^2/2m$, with $E$ measured from the minimum. Rough values of $\alpha$ are 0.61 eV⁻¹ at Γ and 0.46 eV⁻¹ at L. Find the first-order effect on $r$. Are the X valleys, roughly 0.48 eV above Γ with a combined mass of 0.85, important?**

**Answer.** Let $\gamma=E(1+\alpha E)$. Since $k\propto\gamma^{1/2}$, the number of states in a shell is proportional to

$$k^2\,dk\propto\gamma^{1/2}\,d\gamma=\left[E(1+\alpha E)\right]^{1/2}(1+2\alpha E)\,dE.$$

For small $\alpha E$ the square root contributes $1+\alpha E/2$, so the density of states is multiplied by $1+\tfrac52\alpha E$. The correction to the electron density requires the thermal average of $E$ with weight $E^{1/2}e^{-E/k_BT}$, which is $\tfrac32k_BT$. The density is therefore multiplied by

$$1+\tfrac52\alpha\cdot\tfrac32k_BT=1+\tfrac{15}{4}\alpha k_BT.$$

This is 1.059 for Γ and 1.045 for L. Integration without the expansion gives 1.060 and 1.045. Both populations grow at a given Fermi level, and most of the effect cancels in the ratio, which is multiplied by 0.986. For non-degenerate electrons this is a correction of $-1.4\%$, smaller than the 9% found for degeneracy in part (e) and far smaller than the effect of a 0.02 eV error in $\Delta$.

For the X valleys the formula of part (c) gives $n_X/n_\Gamma=4.3\times10^{-7}$. That is about a thousandth of the L population, so they can be ignored here.

## Part (h): a channel carrying current

**Estimate the electron temperature $T_e$ in fields of 0.1 and 1 kV/cm from an energy balance. Use a rough mobility $\mu=8000$ cm²/Vs and an energy relaxation time $\tau=1$ ps. What does this imply for the use of $r$ in a device?**

**Answer.** A field $F$ gives each electron an average power $q\mu F^2$, where $q$ is the elementary charge: the force $qF$ times the drift velocity $\mu F$. For non-degenerate electrons in a parabolic valley the mean thermal energy is $\tfrac32k_BT_e$, and its excess over the lattice value decays in the time $\tau$. In the steady state

$$q\mu F^2=\frac{3k_B(T_e-T)}{2\tau},\qquad T_e-T=\frac{2q\mu F^2\tau}{3k_B}.$$

At 1 kV/cm, or $10^5$ V/m, with $\mu=0.8$ m²/Vs, the energy gained in one relaxation time is

$$0.8\times(10^5)^2\times10^{-12}\ \text{eV}=0.008\ \text{eV}.$$

Two thirds of this, divided by $k_B=0.02585/300$ eV/K, is 62 K, so $T_e\approx362$ K. At 0.1 kV/cm the heating is a hundred times smaller, and $T_e\approx300.6$ K.

Suppose that all valleys share this electron temperature, and use it in place of $T$ in the formula for $r$. The ratio is then $3.6\times10^{-4}$ at 0.1 kV/cm, an increase of 2%, and $2.4\times10^{-3}$ at 1 kV/cm, an increase by a factor of 6.8. The second value is a guide to the order of magnitude. A driven electron gas need not have one temperature for all valleys, and $\mu$ and $\tau$ were held fixed although both can change as the electrons heat. The balance also leaves out the kinetic energy of the drift motion, $\tfrac12m_\Gamma m_0(\mu F)^2\approx0.001$ eV at 1 kV/cm. Counting it as part of the mean energy would lower $T_e$ by about 9 K and the factor from 6.8 to about 5.4.

**Comparison with real layers.** The masses and the separation are typical rough values for GaAs, and $10^{17}$ cm⁻³ is a reasonable density for a doped channel. The mobility of 8000 cm²/Vs is high for such a layer, since it is closer to that of pure material and ionised impurities reduce it. The value $\tau=1$ ps is also long for GaAs near 1 kV/cm, where polar optical phonon scattering gives roughly 0.4 to 0.5 ps, so the mean energy rises less than estimated above. On the other hand, the high-energy tail that feeds the L valleys is not Maxwellian and heats more than the mean, so a temperature taken from the mean energy fixes $r$ only loosely. In the simple balance, half the mobility would halve the temperature rise at the same field and $\tau$. At 1 kV/cm the rise would be 31 K, and $r$ would increase by a factor of about 2.9 instead of 6.8. A working channel can also be far from equilibrium: a drop of 1 V along a channel 1 μm long is a mean field of 10 kV/cm, while these estimates already raise $r$ severalfold at 1 kV/cm. The value $4\times10^{-4}$ therefore describes a thick layer at 300 K and near zero field, with no more than about $10^{17}$ electrons per cm³. It should not be used as the L population of a transistor channel under high bias. In a thin quantum well the formula itself must be replaced, because confinement raises the light Γ states and the heavier L states by different amounts and changes the densities of states.

The input values and the main results are listed in the numerical output.

## Computed values

```
Temperature: 300 K; kT: 0.02585 eV
Gamma-L separation: 0.29 eV; D/kT: 11.218
Masses (m0): Gamma 0.063, all L 0.56
Mass ratio: 8.889; to power 3/2: 26.50
Boltzmann factor: 1.343e-05
L-to-Gamma ratio r: 3.560e-04
Fraction of electrons in L: 3.559e-04
One Gamma electron in L per: 2809 Gamma electrons
Distinct L valleys: 4
Rough L masses (m0): long. 1.9, trans. 0.075
One-valley DOS mass: 0.2203 m0
Four-valley DOS mass: 0.5550 m0
Ratio from k sum, rough L masses: 3.5132e-04
Ratio from formula, same masses: 3.5132e-04
Wrong, valleys counted twice: 1.424e-03
Wrong, no mass factor: 1.343e-05
Wrong, mass power 1: 1.194e-04
Effective density Gamma: 3.968e+17 cm^-3
Effective density all L: 1.052e+19 cm^-3
Electron density: 1.0e+17 cm^-3
L density, Boltzmann: 3.559e+13 cm^-3
Fermi level from Gamma minimum: -0.0333 eV
Fermi-Dirac ratio: 3.891e-04; factor: 1.0928
Leading degeneracy factor: 1.0932
Alpha (1/eV): Gamma 0.61, L 0.46
Non-parabolic density factors: 1.0599, 1.0451
Non-parabolic factor on r: 0.9860
X valleys: separation 0.48 eV, mass 0.85 m0
X-to-Gamma ratio: 4.28e-07
r for D = 0.31 eV: 1.642e-04
r for D = 0.27 eV: 7.717e-04
Factor for 0.02 eV change: 2.168
Relative slope of r at 300 K: 3.74 % per K
r at 400 K, fixed D: 5.881e-03
Rough drift of D: -0.06 meV/K
r at 400 K, drifting D: 6.999e-03
Rough mobility: 8000 cm^2/Vs; tau: 1 ps
Field 0.1 kV/cm: electron temperature 300.6 K
  rough r: 3.64e-04; factor: 1.02
Field 1.0 kV/cm: electron temperature 361.9 K
  rough r: 2.42e-03; factor: 6.81
```
